**Longitudinal and transversal PAW matrix elements on a one-dimensional lattice**

The program tests the first-order coefficient L of the PAW matrix element of exp(iqx) between two bands, where L = ⟨β_c|u_v⟩ contains a k-derivative part, an overlap-position part and a dipole augmentation part. Here u is the periodic pseudo wave, and Q, τ, D and π are the one-centre differences of overlap, dipole, Hamiltonian and momentum. For sets of 2 to 81 partial waves it asserts that the closed formula for L agrees with a finite difference of the full matrix element and with the β form obtained from a linear solve. It also asserts the closed expression for the difference between the longitudinal and transversal forms. For the complete set of 81 waves, both forms must agree with each other and with the all-electron value. With four waves the output shows 0.362950 Å for the longitudinal and 0.359791 Å for the transversal form, against 0.358561 Å for the all-electron lattice. Two further assertions cover the slope of band 2 of the four-wave PAW Hamiltonian, which the longitudinal form reproduces (this shows consistency with the PAW bands, not closeness to the all-electron slope), and a pair of equal-parity bands at k = 0, for which both forms vanish although the set is incomplete.

## Program and output

```python
# Result under test: in the PAW method the first-order coefficient L (a length) of
#   M(q) = <psi_c,k+q| exp(iqx) |psi_v,k> = q L + O(q^2)
# is L = <beta_c|u_v>, with
#   beta_c = S du_c/dk + i sum p_i Q_ij <p_j|(x-R)|u_c> - i sum p_i tau_ij <p_j|u_c>,
# for ANY set of partial waves, while the transversal (momentum) form
#   L_T = hbar P / (m (e_c - e_v)) is guaranteed to agree only for a complete set.
# Symbols: u = periodic pseudo wave, p_i = projectors, Q, tau, D, pi = one-centre
# differences (all-electron minus pseudo) of overlap, dipole, Hamiltonian, momentum.
# Model: one-dimensional periodic lattice; the lattice momentum satisfies the
# commutator relation with the lattice Hamiltonian exactly.
# Internal units: eV, angstrom, momentum in hbar/angstrom.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import hbar, m_e, e as charge

C = hbar**2 / (2 * m_e) / charge * 1e20      # hbar^2/2m in eV angstrom^2
a, n = 4.0, 160                              # cell length, lattice sites
h = a / n
R, rc = 0.5, 1.0                             # atom position, sphere radius
depth, width = 40.0, 0.4                     # all-electron Gaussian well
lift, enhance = 30.0, 0.6                    # pseudisation of potential and waves
k0, dq = 0.5, 2e-4                           # wave number and finite step, 1/angstrom

x = (np.arange(n) - n // 2) * h
d = (x - R + a / 2) % a - a / 2              # distance from the atom, wrapped
bump = np.where(np.abs(d) < rc, (1 - (d / rc)**2)**3, 0.0)
V_ae = -depth * np.exp(-d**2 / (2 * width**2))
V_ps = V_ae + lift * bump
inside = np.where(np.abs(d) <= rc + 1e-9)[0]
n_in = len(inside)
right = np.roll(np.eye(n), 1, axis=1)        # couples site j to site j+1


def kinetic(k):
    hop = np.exp(1j * k * h) * right
    return C / h**2 * (2 * np.eye(n) - hop - hop.conj().T)


def momentum(k):
    hop = np.exp(1j * k * h) * right
    return -1j / (2 * h) * (hop - hop.conj().T)


block = np.ix_(inside, inside)
K_in, p_in = kinetic(0.0)[block].real, momentum(0.0)[block]
d_in, g_in = d[inside], 1 + enhance * bump[inside]
H_edge = K_in + np.diag(V_ae[inside])
H_edge[0, 0] -= C / h**2                     # zero slope at both sphere edges
H_edge[-1, -1] -= C / h**2
all_waves = np.linalg.eigh(H_edge)[1]


class Paw:
    """PAW data set with the lowest `count` partial waves."""

    def __init__(self, count):
        self.phi = all_waves[:, :count]
        self.phit = self.phi / g_in[:, None]
        self.proj_in = self.phi * g_in[:, None]
        self.proj = np.zeros((n, count))
        self.proj[inside] = self.proj_in
        self.Q = self.one_centre(np.eye(n_in), np.eye(n_in))
        self.tau = self.one_centre(np.diag(d_in), np.diag(d_in))
        self.pi = self.one_centre(p_in, p_in)
        self.D = self.one_centre(K_in + np.diag(V_ae[inside]),
                                 K_in + np.diag(V_ps[inside]))

    def one_centre(self, op_ae, op_ps):
        return self.phi.T @ op_ae @ self.phi - self.phit.T @ op_ps @ self.phit

    def projectors(self, k):
        pk = np.exp(-1j * k * d)[:, None] * self.proj
        return pk, -1j * d[:, None] * pk     # projector and its k derivative

    def matrices(self, k):
        pk, _ = self.projectors(k)
        H = kinetic(k) + np.diag(V_ps) + pk @ self.D @ pk.conj().T
        S = np.eye(n) + pk @ self.Q @ pk.conj().T
        return H, S

    def derivatives(self, k):
        pk, dpk = self.projectors(k)
        dH = 2 * C * momentum(k) + dpk @ self.D @ pk.conj().T + pk @ self.D @ dpk.conj().T
        dS = dpk @ self.Q @ pk.conj().T + pk @ self.Q @ dpk.conj().T
        return dH, dS

    def bands(self, k):
        H, S = self.matrices(k)
        return eigh(H, S)

    def longitudinal(self, k, ec, ev, c, v):
        pk, dpk = self.projectors(k)
        dH, _ = self.derivatives(k)
        cp, cdp = c.conj() @ pk, c.conj() @ dpk
        pv, dpv = pk.conj().T @ v, dpk.conj().T @ v
        top = c.conj() @ dH @ v - ev * (cdp @ self.Q @ pv) - ec * (cp @ self.Q @ dpv)
        return top / (ec - ev) + 1j * cp @ self.tau @ pv

    def momentum_element(self, k, c, v):
        pk, _ = self.projectors(k)
        return c.conj() @ momentum(k) @ v + (c.conj() @ pk) @ self.pi @ (pk.conj().T @ v)

    def beta_parts(self, k, ec, c, v):
        """Three parts of <beta_c|v>, with du_c/dk from a linear solve."""
        H, S = self.matrices(k)
        dH, dS = self.derivatives(k)
        slope = (c.conj() @ (dH - ec * dS) @ c).real
        rhs = -(dH - slope * S - ec * dS) @ c
        du = np.linalg.lstsq(H - ec * S, rhs, rcond=1e-11)[0]
        pk, dpk = self.projectors(k)
        pv = pk.conj().T @ v
        return np.array([du.conj() @ S @ v, (c.conj() @ dpk) @ self.Q @ pv,
                         1j * (c.conj() @ pk) @ self.tau @ pv])

    def finite_q(self, k, c, v):
        """dM/dq by central difference of the full PAW element of exp(iqx)."""
        S = self.matrices(k)[1]
        values = []
        for q in (dq, -dq):
            cq = self.bands(k + q)[1][:, 1]
            overlap = c.conj() @ S @ cq
            cq = cq * overlap.conj() / abs(overlap)
            left, ket = np.exp(1j * (k + q) * x) * cq, np.exp(1j * k * x) * v
            wave_in = np.diag(np.exp(1j * q * x[inside]))
            aug = self.one_centre(wave_in, wave_in)
            values.append(left.conj() @ (np.exp(1j * q * x) * ket)
                          + (left.conj() @ self.proj) @ aug @ (self.proj.T @ ket))
        return (values[0] - values[1]) / (2 * dq)

    def defect(self, k, ec, ev, c, v):
        """Closed form of longitudinal minus transversal length."""
        pk, _ = self.projectors(k)
        cp, pv = c.conj() @ pk, pk.conj().T @ v
        cxp, pxv = (c.conj() * d) @ pk, pk.conj().T @ (d * v)
        total = (-1j * cxp @ (self.D - ev * self.Q) @ pv
                 + 1j * cp @ (self.D - ec * self.Q) @ pxv
                 + 1j * (ec - ev) * cp @ self.tau @ pv - 2 * C * cp @ self.pi @ pv)
        return total / (ec - ev)

    def incompleteness(self, k, u):
        w = np.exp(1j * k * d_in) * u[inside]
        return np.linalg.norm(w - self.phit @ (self.proj_in.T @ w)) / np.linalg.norm(w)


# all-electron reference on the same lattice
E_ae, U_ae = eigh(kinetic(k0) + np.diag(V_ae))
L_ae = 2 * C * (U_ae[:, 1].conj() @ momentum(k0) @ U_ae[:, 0]) / (E_ae[1] - E_ae[0])

print(f"hbar^2/2m = {C:.6f} eV angstrom^2")
print(f"cell length = {a:.1f} angstrom, sites = {n}, spacing = {h:.3f} angstrom")
print(f"atom position = {R:.1f} angstrom, sphere radius = {rc:.1f} angstrom")
print(f"well depth = {depth:.0f} eV, Gaussian width = {width:.1f} angstrom")
print(f"pseudo potential lift = {lift:.0f} eV, wave enhancement = {enhance:.1f}")
print(f"wave number k = {k0:.1f} 1/angstrom, sites in sphere = {n_in}")
print(f"all-electron band energies 1, 2 = {E_ae[0]:.5f}, {E_ae[1]:.5f} eV")
print(f"all-electron |L| = {abs(L_ae):.6f} angstrom")

gaps_between_forms = {}
for count in (2, 4, 8, 16, 32, n_in):
    paw = Paw(count)
    E, U = paw.bands(k0)
    v, c, ev, ec = U[:, 0], U[:, 1], E[0], E[1]
    L_long = paw.longitudinal(k0, ec, ev, c, v)
    L_trans = 2 * C * paw.momentum_element(k0, c, v) / (ec - ev)
    L_num = paw.finite_q(k0, c, v)
    parts = paw.beta_parts(k0, ec, c, v)
    # finite step dq limits the first and last comparison
    assert abs(L_num - L_long) < 1e-5
    assert abs(parts.sum() - L_long) < 1e-6
    assert abs((L_num - L_trans) - paw.defect(k0, ec, ev, c, v)) < 1e-5
    gaps_between_forms[count] = abs(L_long - L_trans)
    miss = paw.incompleteness(k0, c)
    print(f"partial waves = {count}:")
    print(f"  band energies 1, 2 = {ev:.5f}, {ec:.5f} eV")
    print(f"  |L| longitudinal, transversal = {abs(L_long):.6f}, {abs(L_trans):.6f} angstrom")
    print(f"  |difference of forms| = {abs(L_long - L_trans):.2e} angstrom")
    print(f"  missing part of band 2 in sphere = {miss:.2e} (relative norm)")
    if count == n_in:
        assert miss < 1e-10
        assert np.max(np.abs(E[:4] - E_ae[:4])) < 1e-7
        assert abs(L_long - L_trans) < 1e-8
        assert abs(abs(L_long) - abs(L_ae)) < 1e-8

assert max(val for key, val in gaps_between_forms.items() if key < n_in) > 1e-3

# detailed look at the set with four partial waves
paw = Paw(4)
E, U = paw.bands(k0)
v, c, ev, ec = U[:, 0], U[:, 1], E[0], E[1]
L_long = paw.longitudinal(k0, ec, ev, c, v)
parts = paw.beta_parts(k0, ec, c, v) * L_long.conj() / abs(L_long)
assert np.max(np.abs(parts.imag)) < 1e-6     # inversion symmetry: common phase
print("four partial waves, parts of L with total made positive:")
print(f"  k-derivative part = {parts[0].real:.6f} angstrom")
print(f"  overlap-position part = {parts[1].real:.6f} angstrom")
print(f"  dipole augmentation part = {parts[2].real:.6f} angstrom")
print(f"  total = {parts.sum().real:.6f} angstrom")
p_long = abs(L_long) * (ec - ev) / (2 * C)
p_trans = abs(paw.momentum_element(k0, c, v))
print(f"  longitudinal momentum = {p_long * hbar * 1e10:.5e} kg m/s")
print(f"  transversal momentum = {p_trans * hbar * 1e10:.5e} kg m/s")

# diagonal limit: slope of band 2
slope_num = (paw.bands(k0 + dq)[0][1] - paw.bands(k0 - dq)[0][1]) / (2 * dq)
dH, dS = paw.derivatives(k0)
slope_long = (c.conj() @ (dH - ec * dS) @ c).real
slope_trans = 2 * C * paw.momentum_element(k0, c, c).real
assert abs(slope_num - slope_long) < 1e-4
print(f"  band 2 slope, finite difference = {slope_num:.5f} eV angstrom")
print(f"  band 2 slope, longitudinal = {slope_long:.5f} eV angstrom")
print(f"  band 2 slope, transversal = {slope_trans:.5f} eV angstrom")

# an incomplete set can still agree: equal-parity bands at k = 0
E, U = paw.bands(0.0)
S = paw.matrices(0.0)[1]
centre = int(np.argmin(np.abs(d)))
mirror = (2 * centre - np.arange(n)) % n
parity = [int(round((U[:, b].conj() @ S @ U[mirror, b]).real)) for b in range(3)]
low, high = next((i, j) for i in range(3) for j in range(i + 1, 3)
                 if parity[i] == parity[j])
forbidden_long = abs(paw.longitudinal(0.0, E[high], E[low], U[:, high], U[:, low]))
forbidden_trans = abs(2 * C * paw.momentum_element(0.0, U[:, high], U[:, low])
                      / (E[high] - E[low]))
assert forbidden_long < 1e-7 and forbidden_trans < 1e-7
print(f"  equal-parity bands at k = 0: {low + 1} and {high + 1}, both forms vanish")

print("no test failed")
```

Printed output:

```
hbar^2/2m = 3.809982 eV angstrom^2
cell length = 4.0 angstrom, sites = 160, spacing = 0.025 angstrom
atom position = 0.5 angstrom, sphere radius = 1.0 angstrom
well depth = 40 eV, Gaussian width = 0.4 angstrom
pseudo potential lift = 30 eV, wave enhancement = 0.6
wave number k = 0.5 1/angstrom, sites in sphere = 81
all-electron band energies 1, 2 = -22.63138, -0.62389 eV
all-electron |L| = 0.358561 angstrom
partial waves = 2:
  band energies 1, 2 = -22.68183, -0.68861 eV
  |L| longitudinal, transversal = 0.363375, 0.358924 angstrom
  |difference of forms| = 4.45e-03 angstrom
  missing part of band 2 in sphere = 1.13e-01 (relative norm)
partial waves = 4:
  band energies 1, 2 = -22.51332, -0.60125 eV
  |L| longitudinal, transversal = 0.362950, 0.359791 angstrom
  |difference of forms| = 3.16e-03 angstrom
  missing part of band 2 in sphere = 1.37e-02 (relative norm)
partial waves = 8:
  band energies 1, 2 = -22.61891, -0.62026 eV
  |L| longitudinal, transversal = 0.358380, 0.358249 angstrom
  |difference of forms| = 1.32e-04 angstrom
  missing part of band 2 in sphere = 5.49e-03 (relative norm)
partial waves = 16:
  band energies 1, 2 = -22.63013, -0.62339 eV
  |L| longitudinal, transversal = 0.358545, 0.358522 angstrom
  |difference of forms| = 2.30e-05 angstrom
  missing part of band 2 in sphere = 1.94e-03 (relative norm)
partial waves = 32:
  band energies 1, 2 = -22.63120, -0.62384 eV
  |L| longitudinal, transversal = 0.358563, 0.358558 angstrom
  |difference of forms| = 5.68e-06 angstrom
  missing part of band 2 in sphere = 5.86e-04 (relative norm)
partial waves = 81:
  band energies 1, 2 = -22.63138, -0.62389 eV
  |L| longitudinal, transversal = 0.358561, 0.358561 angstrom
  |difference of forms| = 2.57e-15 angstrom
  missing part of band 2 in sphere = 1.22e-15 (relative norm)
four partial waves, parts of L with total made positive:
  k-derivative part = 0.362275 angstrom
  overlap-position part = -0.059687 angstrom
  dipole augmentation part = 0.060361 angstrom
  total = 0.362950 angstrom
  longitudinal momentum = 1.10066e-24 kg m/s
  transversal momentum = 1.09108e-24 kg m/s
  band 2 slope, finite difference = -3.38581 eV angstrom
  band 2 slope, longitudinal = -3.38581 eV angstrom
  band 2 slope, transversal = -3.34152 eV angstrom
  equal-parity bands at k = 0: 1 and 3, both forms vanish
no test failed
```
